\section*{Logarithmic Threshold Drift from a Tunnelling Front in Near-Interface Oxide Traps}

\section{The form of the drift law}

A silicon-carbide transistor has an oxide of thickness $d$ between its channel at $x=0$ and its gate at $x=d$. Electron traps of uniform density $N$ (number per volume) lie in the oxide. They are empty and neutral when a positive gate bias is applied at $t=0$, and each can then capture one channel electron by tunnelling. Let the capture time grow with depth as
\begin{equation}
\tau(x)=\tau_0 e^{x/\lambda}, \label{eq:tau}
\end{equation}
a law derived in the next section. If $\tau(x)$ is the only time governing a trap, its filling probability $f$, being dimensionless, can depend only on
\begin{equation}
\frac{t}{\tau(x)}=\exp\left[-\frac{x-\lambda\ln(t/\tau_0)}{\lambda}\right]. \label{eq:scaling}
\end{equation}
Multiplying the time by $b$ therefore has the same effect as moving the profile $f(x)$ rigidly into the oxide by $a=\lambda\ln b$. The filled region ends in a front that advances by equal distances in equal ratios of time.

This symmetry nearly fixes the answer. Let $M_0=\int f\,dx$ and $M_1=\int xf\,dx$, at a time when the traps near the interface are already full and the front is far from the gate. After the shift, put $y=x-a$. The new moments are
\begin{align}
M_0'&=\int_{-a}^{\infty}f(y)\,dy=M_0+a, \nonumber\\
M_1'&=\int_{-a}^{\infty}(y+a)f(y)\,dy=M_1+aM_0+\frac{a^2}{2}, \label{eq:shift}
\end{align}
because $f=1$ on the added interval $-a<y<0$. So $M_0$ is linear in $\ln t$ and $M_1$ is quadratic. Electrostatics weights a trapped charge linearly in its depth, so the threshold shift is a quadratic polynomial in $\ln t$. What remains is to find the weight, $\lambda$, and the constants that symmetry leaves open.

\section{Electrostatic weight and capture time}

Let $q>0$ be the elementary charge, $\varepsilon$ the oxide permittivity and $n(x)=Nf(x)$ the density of trapped electrons. Write $\psi$ for the electrostatic potential and $F=d\psi/dx$, which is positive when the gate attracts electrons. The charge density is $-qn$, so Poisson's equation reads
\begin{equation}
\frac{dF}{dx}=\frac{q\,n(x)}{\varepsilon},\qquad
F(x)=F(0)+\frac{q}{\varepsilon}\int_0^x n(x')\,dx'. \label{eq:poisson}
\end{equation}
Threshold is defined by a fixed state of the semiconductor, hence by a fixed surface potential and a fixed $F(0)$. The extra gate voltage needed to restore that state is the extra potential drop across the oxide:
\begin{align}
\Delta V&=\frac{q}{\varepsilon}\int_0^d dx\int_0^x n(x')\,dx'
=\frac{q}{\varepsilon}\int_0^d dx'\,n(x')\int_{x'}^d dx \nonumber\\
&=\frac{q}{\varepsilon}\int_0^d(d-x)\,n(x)\,dx. \label{eq:weight}
\end{align}
The second form exchanges the order of integration over the triangle $0<x'<x<d$. A trapped electron at the channel has full weight. One at the gate has none, because its image charge then lies entirely in the gate. Electron trapping gives a positive shift.

For the capture time, take first a rectangular barrier of height $\phi$ (an energy) above the channel electrons, and an oxide tunnelling mass $m$. Motion parallel to the interface is ignored. In the oxide,
\begin{equation}
-\frac{\hbar^2}{2m}\frac{d^2\Psi}{dx^2}+\phi\Psi=0
\quad\Rightarrow\quad |\Psi|^2\propto e^{-2\kappa x},\qquad
\kappa=\frac{\sqrt{2m\phi}}{\hbar}. \label{eq:kappa}
\end{equation}
The capture rate is taken as proportional to the channel-electron density at the trap. After capture the trap relaxes locally, so the electron stays. This gives (\ref{eq:tau}) with
\begin{equation}
\lambda=\frac{1}{2\kappa}, \label{eq:lambda}
\end{equation}
where $\tau_0$ contains the channel density and the local capture physics. With emission during stress neglected and $\tau$ constant in time, $df/dt=(1-f)/\tau$ and $f(0)=0$ give
\begin{equation}
f(x,t)=1-\exp\left(-s\,e^{-x/\lambda}\right),\qquad s=\frac{t}{\tau_0}. \label{eq:f}
\end{equation}

\section{The two moments}

The upper limit $d$ may be replaced by infinity if $s e^{-d/\lambda}\ll1$, that is, if even the deepest traps are still empty. Substitute $u=s e^{-x/\lambda}$, so that $x=\lambda\ln(s/u)$ and $dx=-\lambda\,du/u$. Then
\begin{equation}
M_0=\lambda\int_0^s\frac{1-e^{-u}}{u}\,du,\qquad
M_1=\lambda^2\int_0^s\ln\frac{s}{u}\;\frac{1-e^{-u}}{u}\,du. \label{eq:moments}
\end{equation}
Integrate each by parts, differentiating $1-e^{-u}$. For $M_0$, the function $-\ln(s/u)$ is an antiderivative of $1/u$. For $M_1$, $-\tfrac12\ln^2(s/u)$ is an antiderivative of $\ln(s/u)/u$. Both vanish at $u=s$, while at $u\to0$ the factor $1-e^{-u}\approx u$ suppresses the logarithms. Hence
\begin{equation}
M_0=\lambda\int_0^s\ln\frac{s}{u}\,e^{-u}du,\qquad
M_1=\frac{\lambda^2}{2}\int_0^s\ln^2\frac{s}{u}\,e^{-u}du. \label{eq:parts}
\end{equation}
For $s\gg1$ the integrals may be extended to infinity, with errors exponentially small in $s$. The constants follow from $\Gamma(z)=\int_0^\infty u^{z-1}e^{-u}du$:
\begin{align}
\int_0^\infty e^{-u}\ln u\,du&=\Gamma'(1)=-\gamma, \nonumber\\
\int_0^\infty e^{-u}\ln^2u\,du&=\Gamma''(1)=\gamma^2+\frac{\pi^2}{6}, \label{eq:gamma}
\end{align}
where $\gamma=0.5772\ldots$ is Euler's constant. The second line uses $(\ln\Gamma)''(1)=\sum_{k\ge1}k^{-2}=\pi^2/6$ and $\Gamma''=(\ln\Gamma)''+(\Gamma')^2$ at $z=1$, where $\Gamma=1$. Expanding the logarithms in (\ref{eq:parts}),
\begin{align}
M_0&=\lambda(\ln s+\gamma)\equiv X(t), \label{eq:X}\\
M_1&=\frac{\lambda^2}{2}\left[\ln^2s+2\gamma\ln s+\gamma^2+\frac{\pi^2}{6}\right]
=\frac{X^2}{2}+\frac{\pi^2\lambda^2}{12}. \label{eq:M1}
\end{align}
Here $X$ is the depth of the sharp front that would hold the same number of electrons. The added constant in $M_1$ comes from the finite width of the real front.

\section{The drift law and its limits}

Equation (\ref{eq:weight}) is $\Delta V=(qN/\varepsilon)(dM_0-M_1)$, so
\begin{equation}
\boxed{\Delta V(t)=\frac{qN}{\varepsilon}\left[dX-\frac{X^2}{2}-\frac{\pi^2\lambda^2}{12}\right],
\qquad X=\lambda\left(\ln\frac{t}{\tau_0}+\gamma\right).} \label{eq:main}
\end{equation}
Since $dX/d\ln t=\lambda$ and $\ln t=\ln10\,\log_{10}t$,
\begin{equation}
\frac{d\Delta V}{d\log_{10}t}=\ln10\,\frac{qN\lambda}{\varepsilon}\,(d-X). \label{eq:slope}
\end{equation}
The leading law is a constant shift per decade. The electrostatic weight lowers the slope by the fraction $X/d$ and the accumulated shift by about $X/(2d)$, since the mean depth of the filled traps is near $X/2$. For two times, $X_2-X_1=\lambda\ln(t_2/t_1)$ and $X_2^2-X_1^2=(X_2-X_1)(X_2+X_1)$, so
\begin{equation}
\Delta V_2-\Delta V_1=\frac{qN\lambda}{\varepsilon}\ln\frac{t_2}{t_1}
\left[d-\frac{X_1+X_2}{2}\right]. \label{eq:difference}
\end{equation}

The logarithm needs $t\gg\tau_0$. In the opposite limit, $f\approx s e^{-x/\lambda}$ and (\ref{eq:weight}) gives linear growth,
\begin{equation}
\Delta V\approx\frac{qN}{\varepsilon}\frac{t}{\tau_0}\int_0^\infty(d-x)e^{-x/\lambda}dx
=\frac{qN\lambda}{\varepsilon}(d-\lambda)\frac{t}{\tau_0}\qquad(t\ll\tau_0), \label{eq:short}
\end{equation}
because no trap is yet near saturation. The crossover is quick: at $t=3\tau_0$ the logarithmic expression for $M_0$ is already within 0.8\% of the full integral.

\section{Barrier tilt competes with the weight}

The bias that fills the traps also lowers the barrier with depth, to $\phi-qFx$. In this section $F$ is a constant oxide field, the trapped charge being too small to change it much. In the WKB approximation $2\kappa x$ is replaced by
\begin{equation}
S(x)=2\kappa\int_0^x\sqrt{1-\frac{qFx'}{\phi}}\,dx'
=\frac{4\kappa\phi}{3qF}\left[1-\left(1-\frac{qFx}{\phi}\right)^{3/2}\right]. \label{eq:action}
\end{equation}
The filling is now $f=1-\exp(-s e^{-S})$. As a function of $S$ it has the same shape as before, with its front at $S=\ln s+\gamma$. If the local decay constant changes little across the front, the front depth $X_F$ follows by inverting (\ref{eq:action}):
\begin{equation}
X_F=\frac{\phi}{qF}\left\{1-\left[1-\frac{3qF(\ln s+\gamma)}{4\kappa\phi}\right]^{2/3}\right\}. \label{eq:XF}
\end{equation}
Since $dS/dx=2\kappa\sqrt{1-qFx/\phi}$, the front moves faster as it deepens, and
\begin{equation}
\frac{d\Delta V}{d\ln t}\approx\frac{qN\lambda}{\varepsilon}\,
\frac{d-X_F}{\sqrt{1-qFX_F/\phi}}. \label{eq:tiltslope}
\end{equation}
To first order in $X/d$ and $qFX/\phi$, $X_F$ may be replaced by $X$, and the square root contributes $1+qFX/(2\phi)$:
\begin{equation}
\frac{d\Delta V}{d\ln t}\approx\frac{qN\lambda d}{\varepsilon}
\left[1+\frac{X}{d}\left(\frac{qFd}{2\phi}-1\right)\right]. \label{eq:cross}
\end{equation}
The two corrections are proportional to the same front depth and have opposite signs. To this order they cancel when the oxide drop is $Fd=2\phi/q$. Well below this voltage the drift bends downward on a logarithmic time axis; well above it the drift bends upward. Higher orders lower the crossover slightly: the derivative of (\ref{eq:tiltslope}) with respect to $X_F$ vanishes at $Fd=2\phi/[q(1+X_F/d)]$. The rectangular-barrier result (\ref{eq:main}) thus isolates the electrostatic effect, but gives the wrong sign of curvature at high bias. The crossover value rests on the parabolic relation $\kappa^2\propto\phi-qFx$. Deep in the oxide gap $\kappa$ depends more weakly on energy, which weakens the tilt effect and raises the crossover voltage.

\section{A silicon-carbide example}

Take values of the rough size met in 4H-SiC power transistors with a silicon-dioxide gate insulator: $d=50$ nm, relative permittivity 3.9, $\phi=2.7$ eV, $m=0.42$ electron masses, $N=10^{18}\ \mathrm{cm^{-3}}$ and $\tau_0=10^{-10}$ s. Equations (\ref{eq:kappa}) and (\ref{eq:lambda}) give $\kappa=5.456\ \mathrm{nm^{-1}}$ and $\lambda=0.0916$ nm, so the front advances $\lambda\ln10=0.211$ nm per decade. The prefactor is $qN/\varepsilon=0.00464\ \mathrm{V/nm^2}$.

At $t=10^4$ s, $\ln(10^{14})+\gamma=32.81$ and $X=3.007$ nm. Equation (\ref{eq:main}) becomes
\begin{equation}
\Delta V=0.00464\,(150.4-4.52-0.007)\ \mathrm{V}=0.677\ \mathrm{V}. \label{eq:number}
\end{equation}
Giving every trap full weight would yield 0.698 V. The front-width term is worth only 32 $\mu$V. For the rectangular barrier:

\begin{center}
\begin{tabular}{cccc}
$t$ (s) & $X$ (nm) & $\Delta V$ (V) & slope (mV/decade)\\
$1$ & 2.16 & 0.491 & 46.8\\
$10^2$ & 2.59 & 0.584 & 46.4\\
$10^4$ & 3.01 & 0.677 & 46.0
\end{tabular}
\end{center}

Without the weight correction the slope would be 49.0 mV/decade. Most of the correction is therefore a nearly constant reduction, and the bend between 1 s and $10^4$ s is less than 2\% of the slope. The drift over these four decades is 186 mV.

Now apply a field of 3 MV/cm, an oxide drop of 15 V, well above the crossover value $2\phi/q=5.4$ V. At $10^4$ s the front lies at 3.34 nm and the shift is 0.749 V. The slope rises from 54.2 mV/decade at 1 s to 57.6 mV/decade at $10^4$ s, and the four-decade drift becomes 223 mV, 20\% above the rectangular-barrier value. These tilted-barrier figures hold to 1--2\% within the model. The exact Airy density in place of $e^{-S}$ gives 0.755 V, 58.4 mV/decade at $10^4$ s and 226 mV, while letting the trapped charge alter the field gives 0.746 V, 56.8 mV/decade and 221 mV. They also depend on the dispersion. With a two-band form $\kappa^2\propto E(1-E/E_g)$, $E=\phi-qFx$, $E_g=9$ eV and the same $\kappa$ at the interface, the drift rises by 12\% instead of 20\%, and the bend between 1 s and $10^4$ s changes sign near 7.4 V instead of 5.1 V. Here $qFX/\phi\approx0.33$ is no longer small: the first-order formula (\ref{eq:cross}) gives a slope 1.11 times the uncorrected one at $10^4$ s, against 1.18 from integration over the whole oxide. With thickness and time held fixed, the same integration gives ratios of 0.969, 1.002 and 1.086 at 0.54, 1.08 and 2.16 MV/cm, so the net correction to the slope changes sign close to the predicted field.

\section{Readout delay and other limits of the model}

Suppose that the stress is removed for a time $r$ before the threshold is read, and that emission has the same time $\tau(x)$ as capture. The remaining filling is
\begin{equation}
\left(1-e^{-t/\tau}\right)e^{-r/\tau}
=\left(1-e^{-(t+r)/\tau}\right)-\left(1-e^{-r/\tau}\right), \label{eq:recoveryf}
\end{equation}
and since (\ref{eq:weight}) is linear in the filling,
\begin{equation}
\Delta V_{\rm read}=\Delta V(t+r)-\Delta V(r). \label{eq:recovery}
\end{equation}
After $10^4$ s of stress, a 1 ms delay leaves 0.327 V of the 0.677 V in the rectangular-barrier model: the shallow traps have emptied and the deep ones remain. For $r\gg t$ and $r\gg\tau_0$, (\ref{eq:difference}) with $\ln(1+t/r)\approx t/r$ gives
\begin{equation}
\Delta V_{\rm read}\approx\frac{qN\lambda}{\varepsilon}\,[d-X(r)]\,\frac{t}{r}, \label{eq:late}
\end{equation}
so the late recovery is nearly inverse in time. Relaxed traps may emit more slowly than they capture, in which case less is lost.

Other omissions can be sized for the same device, starting from the rectangular-barrier shift at $10^4$ s. For a gate overdrive of 12 V, the trapped charge removes 5.6\% of the channel charge. A capture rate proportional to that charge sets the front back by about 0.005 nm. The field at the interface falls by 0.135 MV/cm, out of 3 MV/cm. If the trap level coincides with the Fermi energy at the interface and sinks below it by $qFx$, incomplete equilibrium filling at 300 K removes the equivalent of 0.06 nm of filled depth. This loss lies near the interface and hardly affects the later slope.

The energy distribution of the traps matters more. Uniform density in depth was assumed for traps whose levels all become favourable under bias. If the levels are instead spread uniformly in energy and the bias opens a window of $0.5\ \mathrm{eV}+qFx$, the active density grows with depth. The drift in the decade ending at $10^4$ s is then 1.15 times that in the decade ending at 10 s, instead of 0.99 times, with the barrier kept rectangular in both cases. An upward bend therefore does not by itself identify barrier tilt.

Temperature enters mainly through $\tau_0$. If capture needs an activation energy of 0.3 eV and $\tau_0$ above is the value at 300 K, the shift at 448 K is 0.753 V. This pair of values is only illustrative, since it implies a prefactor time near $10^{-15}$ s, shorter than a lattice vibration period. Direct leakage through the whole barrier is negligible at 3 MV/cm and 300 K. For electrons without thermal energy the tunnelling exponent is 65, and a generous attempt rate passes about $10^3$ electrons per $\mathrm{cm^2}$ in $10^4$ s, against $3\times10^{11}\ \mathrm{cm^{-2}}$ trapped. Thermal energy and image-force lowering of the barrier raise the leaked number by one to two orders of magnitude, which still leaves it far below the trapped one. Passage through the traps is a different matter. At $10^4$ s the tilted front has $S=32.8$, half of the full exponent, so a trap that kept its electron at the channel energy would, for the same prefactor $\tau_0$, release it to the oxide conduction band as fast as it captures. The slope at $10^4$ s would then fall to about 30 mV/decade and the drift would stop soon after. The tilted-barrier values above require the filled level to lie about 0.3 eV or more below the channel energy. The field is about 0.3 of a rough breakdown field of 10 MV/cm.

The thickness and field are ordinary for such power devices, whereas $N$ and $\tau_0$ vary with oxide processing and are rough. Real oxides need not have a uniform trap density or a single $\tau_0$, and a real bias always tilts the barrier. The tilt raises the predicted four-decade drift by 20\%, and the assumed 1 ms recovery halves the total shift. Both exceed the effect of the electrostatic weight, which is 5\% on the drift and 3\% on the total shift. If $N$ is inferred from a slope measured under bias near $10^4$ s, and the other assumptions hold, using (\ref{eq:slope}) without tilt overestimates $N$ by about 25\% here, or by about 16\% with the two-band dispersion. The remaining values are in the numerical output.

\section*{Computed results}
\begin{verbatim}
oxide thickness 50 nm, relative permittivity 3.9
barrier 2.7 eV, tunnelling mass 0.42 electron masses
trap density 1.0e+18 cm^-3, tau0 1.0e-10 s
oxide field 3.0 MV/cm, overdrive 12 V, T 300 K
kappa 5.4556 1/nm, decay length lam 0.09165 nm
q/eps 4.6398 V nm, qN/eps 0.004640 V/nm^2
front advance per decade 0.2110 nm
uncorrected slope 48.956 mV/decade
t 1e+00 s: front 2.1632 nm, X/d 4.326 %
  shift 0.49095 V, equal weights 0.50183 V
  slope 46.838 mV/decade
t 1e+02 s: front 2.5852 nm, X/d 5.170 %
  shift 0.58421 V, equal weights 0.59975 V
  slope 46.425 mV/decade
t 1e+04 s: front 3.0073 nm, X/d 6.015 %
  shift 0.67665 V, equal weights 0.69766 V
  slope 46.012 mV/decade
drift from 1 s to 1e4 s: 185.70 mV
front-width term 32.05 microvolt
log-law depth error at t=3 tau0: 0.77 %
filled traps at 1e4 s: 3.007e+11 cm^-2
Poisson test: stepped 1.561799 V, weighted 1.561799 V
decay test: state 10.8425 1/nm, formula 10.8439 1/nm
Neglected effects, at 1e4 s unless stated:
tilted barrier, t 1e+00 s: front 2.3198 nm, shift 0.5258 V
  slope 54.20 mV/decade
tilted barrier, t 1e+04 s: front 3.3396 nm, shift 0.7490 V
  slope 57.62 mV/decade
drift 1 s to 1e4 s, tilted: 223.23 mV
crossover: oxide drop 5.40 V, field 1.080 MV/cm
slope / uncorrected slope at 0.5, 1, 2 times crossover field: 0.9690, 1.0022, 1.0861
WKB prefactor at 3 nm: 0.203 in an exponent 29.83
shift left after 1 ms readout delay: 0.3271 V
channel charge lost 5.64 %, front retreat 0.00532 nm
interface field lost 0.135 MV/cm
unfilled depth, level at Fermi energy at interface: 0.0597 nm
last/first decade drift, uniform traps: 0.9867
  same, energy window 0.5 eV + qFx: 1.1455
shift at 448 K with activation 0.3 eV: 0.7530 V
full-barrier exponent 65.47, leaked electrons 1.2e+03 cm^-2
field / rough breakdown field of 10 MV/cm: 0.30
\end{verbatim}
